**Ghost copies and true degeneracy in single-vector Lanczos**

The program tests that exact Lanczos finds each distinct eigenvalue overlapping the start vector once, while rounding creates false repeats. `L` is the dimensionless grid Laplacian, `H = t L` the Hamiltonian, `theta` a Ritz value of the inverse of `L`, and `E = t/theta` the energy. On a 3 by 3 grid it asserts, in rational arithmetic, that the characteristic polynomial of the Lanczos matrix equals the minimal polynomial of the grid matrix. For a 361-point silicon nanowire cross-section it asserts single copies in 200-digit arithmetic, a repeated simple ground level in double precision, and a later first repeat with 30 digits. It also asserts that the Casoratian of the exact and rounded overlaps varies by less than a factor of two while the lost ground vector returns. The output shows 5, 4, 3 and 3 copies of levels whose true multiplicities are 1, 2, 1 and 2. Ranks from three independent start vectors are asserted to equal the true multiplicities. Using the ghost counts as weights raises the modelled electron line density by a factor of 4.46.

## Numerical verification

```python
"""
Result under test: single-vector Lanczos in exact arithmetic gives every distinct
eigenvalue that overlaps the start vector once, whatever its multiplicity.
Rounding makes false repeats (ghosts), so copies do not count degeneracy.

Symbols: L is the dimensionless grid Laplacian (minus sign included), H = t L,
theta is a Ritz value of inverse(L), and E = t/theta. alpha and beta are the
Lanczos coefficients. c and d are overlaps of Lanczos vectors with the true
ground vector in 200-digit and in double arithmetic.
Example: square silicon nanowire cross-section, valleys along the wire.
"""
import math
from decimal import Decimal, getcontext
from fractions import Fraction
import mpmath
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

N = 19
STEPS = 60
TOL = 1e-8


def grid_laplacian(n):
    line = 2 * np.eye(n, dtype=int) - np.eye(n, k=1, dtype=int) - np.eye(n, k=-1, dtype=int)
    one = np.eye(n, dtype=int)
    return np.kron(line, one) + np.kron(one, line)


# Exact rational Lanczos with unnormalized vectors, on a 3 by 3 grid.
def rational_lanczos(matrix, start):
    size = len(start)
    p = [Fraction(x) for x in start]
    old = [Fraction(0)] * size
    old_norm = None
    diagonal, squares = [], []
    while any(p):
        norm = sum(x * x for x in p)
        ap = [sum(int(matrix[i, j]) * p[j] for j in range(size)) for i in range(size)]
        a = sum(x * y for x, y in zip(p, ap)) / norm
        b2 = Fraction(0) if old_norm is None else norm / old_norm
        if old_norm is not None:
            squares.append(b2)
        diagonal.append(a)
        new = [ap[i] - a * p[i] - b2 * old[i] for i in range(size)]
        old, p, old_norm = p, new, norm
    return diagonal, squares


x = sp.symbols("x")
small = grid_laplacian(3)
factors = sp.factor_list(sp.Matrix(small.tolist()).charpoly(x).as_expr(), x)[1]
minimal = sp.expand(sp.prod([factor for factor, power in factors]))
diag_full, squares_full = rational_lanczos(small, [1, 2, 0, 0, 3, 1, 0, 0, 5])
k_full = len(diag_full)
jacobi = sp.zeros(k_full, k_full)
for i in range(k_full):
    jacobi[i, i] = sp.Rational(diag_full[i].numerator, diag_full[i].denominator)
    if i + 1 < k_full:
        jacobi[i, i + 1] = 1
        jacobi[i + 1, i] = sp.Rational(squares_full[i].numerator, squares_full[i].denominator)
assert sp.expand(jacobi.charpoly(x).as_expr() - minimal) == 0
k_centre = len(rational_lanczos(small, [0, 0, 0, 0, 1, 0, 0, 0, 0])[0])
assert k_full == sp.degree(minimal, x) == 5
assert k_centre == 3


# Direct inverse of L by sine transforms, in double or decimal arithmetic.
def inverse_operator(digits=None):
    if digits is None:
        mpmath.mp.dps = 30
        convert, dtype = float, float
    else:
        getcontext().prec = digits
        mpmath.mp.dps = digits + 10

        def convert(value):
            return Decimal(mpmath.nstr(value, digits + 5))
        dtype = object
    scale = mpmath.sqrt(mpmath.mpf(2) / (N + 1))
    sine = np.array([[convert(scale * mpmath.sinpi(mpmath.mpf(p * q) / (N + 1)))
                      for q in range(1, N + 1)] for p in range(1, N + 1)], dtype=dtype)
    line = [4 * mpmath.sinpi(mpmath.mpf(p) / (2 * (N + 1))) ** 2 for p in range(1, N + 1)]
    values = np.array([[convert(a + b) for b in line] for a in line], dtype=dtype)

    def solve(field):
        return sine @ ((sine @ field @ sine) / values) @ sine
    return solve, np.outer(sine[0], sine[0])


def lanczos(solve, start, steps, root, reorthogonalize=False):
    v = start / root((start * start).sum())
    previous = v * 0
    beta = v[0, 0] * 0
    basis, alphas, betas = [], [], []
    for _ in range(steps):
        basis.append(v)
        w = solve(v) - beta * previous
        alpha = (w * v).sum()
        w = w - alpha * v
        if reorthogonalize:
            for _repeat in range(2):
                for q in basis:
                    w = w - (w * q).sum() * q
        beta = root((w * w).sum())
        alphas.append(float(alpha))
        betas.append(float(beta))
        previous, v = v, w / beta
    return basis, np.array(alphas), np.array(betas)


def ritz(run, m):
    theta, vectors = eigh_tridiagonal(run[1][:m], run[2][:m - 1])
    return theta, vectors


def copies(run, m, level):
    theta = ritz(run, m)[0]
    return int(np.sum(np.abs(theta * level - 1) < TOL))


def basis_matrix(run):
    return np.array([v.astype(float).ravel() for v in run[0]]).T


def orthogonality_error(run):
    v = basis_matrix(run)
    return np.max(np.abs(v.T @ v - np.eye(v.shape[1])))


def first_repeat(run, level):
    for m in range(2, STEPS + 1):
        if copies(run, m, level) >= 2:
            return m
    return None


# Reference spectrum from dense diagonalization.
L = grid_laplacian(N).astype(float)
dense_values, dense_vectors = np.linalg.eigh(L)
groups = np.split(np.arange(N * N), np.where(np.diff(dense_values) > 1e-9)[0] + 1)
levels = np.array([dense_values[g].mean() for g in groups[:4]])
multiplicity = [len(g) for g in groups[:4]]
assert multiplicity == [1, 2, 1, 2]
assert STEPS < len(groups)

rng = np.random.default_rng(7)
integer_start = rng.integers(-9, 10, size=(N, N))
start = integer_start.astype(float)
decimal_start = np.array([[Decimal(int(value)) for value in row] for row in integer_start],
                         dtype=object)
solve, ground = inverse_operator()
assert np.allclose(L @ solve(start).ravel(), start.ravel(), atol=1e-10)
plain = lanczos(solve, start, STEPS, math.sqrt)
full = lanczos(solve, start, STEPS, math.sqrt, True)
solve_30, _ = inverse_operator(30)
run_30 = lanczos(solve_30, decimal_start, STEPS, Decimal.sqrt)
solve_200, ground_200 = inverse_operator(200)
precise = lanczos(solve_200, decimal_start, STEPS, Decimal.sqrt)

count_plain = [copies(plain, STEPS, e) for e in levels]
count_precise = [copies(precise, STEPS, e) for e in levels]
count_full = [copies(full, STEPS, e) for e in levels]
assert count_plain[0] >= 2
assert count_precise == [1, 1, 1, 1]
assert count_full[0] == 1 and count_full[2] == 1
assert all(1 <= n <= g for n, g in zip(count_full, multiplicity))
errors = [orthogonality_error(run) for run in (plain, precise, full)]
assert errors[0] > 0.1 and errors[1] < 1e-12 and errors[2] < 1e-12
repeat_plain = first_repeat(plain, levels[0])
repeat_30 = first_repeat(run_30, levels[0])
assert repeat_plain is not None and repeat_30 is not None
assert repeat_30 > repeat_plain
assert first_repeat(precise, levels[0]) is None

# The single vector found in the doublet is the projection of the start vector.
theta, s = ritz(precise, STEPS)
doublet_ritz = basis_matrix(precise) @ s[:, np.argmin(np.abs(theta * levels[1] - 1))]
space = dense_vectors[:, groups[1]]
projection = space @ (space.T @ start.ravel())
projection /= np.linalg.norm(projection)
projection_overlap = abs(doublet_ritz @ projection)
assert abs(projection_overlap - 1) < 1e-8

# Decaying exact overlap, returning rounded overlap, and their Casoratian.
c = np.array([float((ground_200 * v).sum()) for v in precise[0]])
d = np.array([float((ground * v).sum()) for v in plain[0]])
low = next(j for j in range(2, STEPS - 1)
           if abs(d[j]) < 1e-4 and abs(d[j + 1]) > abs(d[j]))
end = next(j for j in range(low + 1, STEPS) if abs(d[j]) > 1e-2)
window = np.arange(low, end - 1)
W = precise[2][window] * (c[window + 1] * d[window] - c[window] * d[window + 1])
w_spread = np.max(np.abs(W)) / np.min(np.abs(W))
growth = abs(d[end - 1] / d[low])
assert len(window) >= 2 and growth > 100
assert np.all(W * W[0] > 0) and w_spread < 2


# Number of directions among the Ritz vectors that share one value.
def second_singular_ratio(run, level):
    values, coefficients = ritz(run, STEPS)
    chosen = np.abs(values * level - 1) < TOL
    singular = np.linalg.svd(basis_matrix(run) @ coefficients[:, chosen], compute_uv=False)
    return singular[1] / singular[0] if len(singular) > 1 else 0.0


ghost_ratio = second_singular_ratio(plain, levels[0])
doublet_ratio = second_singular_ratio(plain, levels[1])
assert ghost_ratio < 1e-3

# Cure: rank of vectors from three independent starts.
collected = [[] for _ in levels]
for _ in range(3):
    trial = lanczos(solve, rng.normal(size=(N, N)), 30, math.sqrt, True)
    values, coefficients = ritz(trial, 30)
    vectors = basis_matrix(trial) @ coefficients
    for i, level in enumerate(levels):
        collected[i].append(vectors[:, np.argmin(np.abs(values * level - 1))])
ranks = []
for vectors in collected:
    singular = np.linalg.svd(np.array(vectors), compute_uv=False)
    ranks.append(int(np.sum(singular > 1e-4 * singular[0])))
assert ranks == multiplicity

# Nanowire model: rough typical silicon values, lengths in nm, energies in eV.
side, mt, ml = 10.0, 0.19, 0.92
barrier, m_oxide, nonparabolic = 3.1, 0.4, 0.5
temperature, fermi, permittivity = 300.0, -0.10, 11.7
h2_2m = const.hbar ** 2 / (2 * const.m_e * const.e) * 1e18
kT = const.k * temperature / const.e
spacing = side / (N + 1)
hopping = h2_2m / (mt * spacing ** 2)
energy = hopping * levels
unit = h2_2m * math.pi ** 2 / (mt * side ** 2)
continuum = unit * np.array([2, 5, 8, 10])
grid_error = energy / continuum - 1
assert np.all(np.abs(grid_error) < 0.02)


def line_density(edge):
    # Two spins and two valleys; result per nm.
    kmax = math.sqrt(40 * kT * ml / h2_2m)

    def occupation(k):
        return 1 / (math.exp((edge + h2_2m * k * k / ml - fermi) / kT) + 1)
    return 4 / math.pi * quad(occupation, 0, kmax, epsabs=1e-14)[0]


per_level = np.array([line_density(e) for e in energy])
boltzmann = 4 * math.sqrt(ml * kT / (4 * math.pi * h2_2m)) * np.exp((fermi - energy) / kT)
boltzmann_error = boltzmann[0] / per_level[0] - 1
assert abs(boltzmann_error) < 0.01
density = per_level @ np.array(multiplicity)
density_ghost = per_level @ np.array(count_plain)
density_single = per_level @ np.array(count_precise)
assert density_ghost / density > 1.5 and density_single < density


def wall_condition(e):
    k = math.sqrt(mt * e / h2_2m)
    kappa = math.sqrt(m_oxide * (barrier - e) / h2_2m)
    return k * math.sin(k * side / 2) / mt - kappa * math.cos(k * side / 2) / m_oxide


finite_wall = 2 * brentq(wall_condition, 1e-8, unit)
wall_shift = finite_wall / continuum[0] - 1
corrected = (np.sqrt(1 + 4 * nonparabolic * continuum) - 1) / (2 * nonparabolic)
band_shift = corrected / continuum - 1
off_axis = h2_2m * math.pi ** 2 / side ** 2 * (1 / ml + 1 / mt)
mismatch = 3 * unit * (1 - 1 / 1.01 ** 2)
self_potential = const.e / (4 * math.pi * const.epsilon_0) * 1e9 * density / permittivity


def row(values, form):
    return ", ".join(format(value, form) for value in values)


print("3x3 grid: matrix size", len(small), "; exact Lanczos steps", k_full)
print("3x3 grid: exact steps from centre-point start", k_centre)
print("3x3 grid: minimal polynomial", sp.factor(minimal))
print(f"Wire side {side:.1f} nm; grid spacing {spacing:.2f} nm; matrix size {N * N}")
print(f"Rough masses (electron masses): transverse {mt}, longitudinal {ml}")
print(f"Grid hopping energy t = {hopping:.5f} eV")
print("Distinct eigenvalues of the wire matrix:", len(groups))
print("Lowest four distinct levels (eV):", row(energy, ".5f"))
print("True multiplicities (no spin or valley):", multiplicity)
print("Lanczos steps:", STEPS, "; relative window for a copy:", TOL)
print("Copies, double precision, no reorthogonalization:", count_plain)
print("Copies, 200 digits, no reorthogonalization:", count_precise)
print("Copies, double precision, full reorthogonalization:", count_full)
print("Largest basis orthogonality error (double, 200 digits, full):", row(errors, ".2e"))
print("First step with two ground copies, double precision:", repeat_plain)
print("First step with two ground copies, 30 digits:", repeat_30)
for m in (10, 20, 30, 40, 50, 60):
    print(f"Ground copies after {m} steps, double precision: {copies(plain, m, levels[0])}")
for j in (1, 4, 8, 10, 12, 14, 16, 18, 20, 24):
    print(f"Ground overlap of vector {j}: double {abs(d[j-1]):.2e}, 200 digits {abs(c[j-1]):.2e}")
print(f"Overlap turns upward at vector {low + 1}, value {abs(d[low]):.2e}")
print(f"Overlap first exceeds 0.01 at vector {end + 1}, value {abs(d[end]):.2e}")
print(f"Casoratian test: vectors {low + 1} to {end}; overlap growth {growth:.2e}")
print(f"Casoratian magnitude {abs(W[-1]):.2e}; largest/smallest {w_spread:.6f}")
print(f"Doublet Ritz vector overlap with projected start: {projection_overlap:.10f}")
print(f"Second/first singular value, ground copies: {ghost_ratio:.2e}")
print(f"Second/first singular value, doublet copies: {doublet_ratio:.2e}")
print("Ranks from three independent starts (30 steps each):", ranks)
print(f"Temperature {temperature:.0f} K; kT {kT:.5f} eV; Fermi level {fermi:.2f} eV")
print(f"Line density, true multiplicities: {density * 1e7:.4e} per cm")
print(f"Line density, ghost copies counted: {density_ghost * 1e7:.4e} per cm")
print(f"Ratio to true density, ghosts counted: {density_ghost / density:.3f}")
print(f"Ratio to true density, each level once: {density_single / density:.3f}")
print("Grid errors of four levels (%):", row(100 * grid_error, ".2f"))
print(f"Rough oxide barrier {barrier} eV, oxide mass {m_oxide} electron masses")
print(f"Ground shift from wall penetration: {100 * wall_shift:.1f} %")
print(f"Rough nonparabolicity {nonparabolic} per eV; shifts (%):", row(100 * band_shift, ".1f"))
print(f"Lowest off-axis valley level (hard walls): {off_axis:.5f} eV")
print(f"Doublet splitting for one side 1% longer: {1000 * mismatch:.3f} meV")
print(f"Boltzmann error of ground density: {100 * boltzmann_error:.3f} %")
print(f"Electron self-potential scale: {1000 * self_potential:.3f} mV")
print("checks complete")
```

Printed output:

```
3x3 grid: matrix size 9 ; exact Lanczos steps 5
3x3 grid: exact steps from centre-point start 3
3x3 grid: minimal polynomial (x - 4)*(x**2 - 8*x + 8)*(x**2 - 8*x + 14)
Wire side 10.0 nm; grid spacing 0.50 nm; matrix size 361
Rough masses (electron masses): transverse 0.19, longitudinal 0.92
Grid hopping energy t = 0.80210 eV
Distinct eigenvalues of the wire matrix: 181
Lowest four distinct levels (eV): 0.03950, 0.09827, 0.15703, 0.19460
True multiplicities (no spin or valley): [1, 2, 1, 2]
Lanczos steps: 60 ; relative window for a copy: 1e-08
Copies, double precision, no reorthogonalization: [5, 4, 3, 3]
Copies, 200 digits, no reorthogonalization: [1, 1, 1, 1]
Copies, double precision, full reorthogonalization: [1, 2, 1, 2]
Largest basis orthogonality error (double, 200 digits, full): 8.58e-01, 2.22e-15, 2.22e-15
First step with two ground copies, double precision: 19
First step with two ground copies, 30 digits: 26
Ground copies after 10 steps, double precision: 1
Ground copies after 20 steps, double precision: 2
Ground copies after 30 steps, double precision: 2
Ground copies after 40 steps, double precision: 3
Ground copies after 50 steps, double precision: 4
Ground copies after 60 steps, double precision: 5
Ground overlap of vector 1: double 5.04e-02, 200 digits 5.04e-02
Ground overlap of vector 4: double 1.22e-01, 200 digits 1.22e-01
Ground overlap of vector 8: double 8.24e-06, 200 digits 8.24e-06
Ground overlap of vector 10: double 1.23e-08, 200 digits 1.31e-08
Ground overlap of vector 12: double 3.57e-07, 200 digits 2.66e-11
Ground overlap of vector 14: double 3.93e-04, 200 digits 2.37e-14
Ground overlap of vector 16: double 3.62e-01, 200 digits 2.35e-17
Ground overlap of vector 18: double 4.12e-02, 200 digits 7.67e-21
Ground overlap of vector 20: double 1.59e-05, 200 digits 3.06e-24
Ground overlap of vector 24: double 1.58e-06, 200 digits 3.88e-31
Overlap turns upward at vector 10, value 1.23e-08
Overlap first exceeds 0.01 at vector 15, value 1.20e-02
Casoratian test: vectors 10 to 14; overlap growth 3.19e+04
Casoratian magnitude 1.77e-16; largest/smallest 1.000000
Doublet Ritz vector overlap with projected start: 1.0000000000
Second/first singular value, ground copies: 3.65e-16
Second/first singular value, doublet copies: 1.66e-01
Ranks from three independent starts (30 steps each): [1, 2, 1, 2]
Temperature 300 K; kT 0.02585 eV; Fermi level -0.10 eV
Line density, true multiplicities: 4.9246e+04 per cm
Line density, ghost copies counted: 2.1970e+05 per cm
Ratio to true density, ghosts counted: 4.461
Ratio to true density, each level once: 0.913
Grid errors of four levels (%): -0.21, -0.70, -0.82, -1.67
Rough oxide barrier 3.1 eV, oxide mass 0.4 electron masses
Ground shift from wall penetration: -13.3 %
Rough nonparabolicity 0.5 per eV; shifts (%): -1.9, -4.5, -6.9, -8.3
Lowest off-axis valley level (hard walls): 0.02388 eV
Doublet splitting for one side 1% longer: 1.170 meV
Boltzmann error of ground density: 0.320 %
Electron self-potential scale: 0.606 mV
checks complete
```
